# Averaging Clausius–Mossotti factors in a phase-separated silicate: test program

```python
# RESULT UNDER TEST
# Two phases with permittivities e1 < e2 (both > 1), volume fractions f1 + f2 = 1.
# Averaging the Clausius-Mossotti factor L = (e-1)/(e+2) by volume gives a value
# below the Hashin-Shtrikman (HS) minimum of every isotropic phase-separated
# composite, and above the series (layered) value.
# Symbols: c = permittivity of a reference medium; F(c) = result of averaging
# (e-c)/(e+2c); a_i = spectral weight of k_i^2/k^2 in the phase pattern.
# Dipole sums use Gaussian-type atomic units, e = 1 + 4 pi P/E.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import rfftn, irfftn, fftn
from scipy.optimize import brentq
from scipy.special import erfc

E_SILICA, E_HAFNIA, F_HAFNIA = 3.9, 20.0, 0.5


def cm_factor(e):
    return (e - 1) / (e + 2)


def cm_average(f2, e1, e2):
    mean = (1 - f2) * cm_factor(e1) + f2 * cm_factor(e2)
    return (1 + 2 * mean) / (1 - mean)


def reference_formula(f2, e1, e2, c):
    f1 = 1 - f2
    return f1*e1 + f2*e2 - f1*f2*(e2 - e1)**2 / (f1*e2 + f2*e1 + 2*c)


def conjugate_gradient(apply, precondition, rhs, tol=1e-7):
    x = np.zeros_like(rhs)
    r = rhs.copy()
    norm = np.sqrt(np.sum(rhs * rhs))
    z = precondition(r)
    d = z.copy()
    rz = np.sum(r * z)
    for _ in range(600):
        ad = apply(d)
        step = rz / np.sum(d * ad)
        x += step * d
        r -= step * ad
        if np.sqrt(np.sum(r * r)) < tol * norm:
            return x
        z = precondition(r)
        new = np.sum(r * z)
        d = z + (new / rz) * d
        rz = new
    raise AssertionError("linear solver did not converge")


# ---------- symbolic: averaging with a general reference medium ----------
s1, s2, sf, sc = sp.symbols("e1 e2 f c", positive=True)
avg = (1 - sf)*(s1 - sc)/(s1 + 2*sc) + sf*(s2 - sc)/(s2 + 2*sc)
inverted = sc * (1 + 2*avg) / (1 - avg)
assert sp.simplify(inverted - reference_formula(sf, s1, s2, sc)) == 0
series_sym = 1 / ((1 - sf)/s1 + sf/s2)
assert sp.simplify(reference_formula(sf, s1, s2, 0) - series_sym) == 0


# ---------- coated sphere: medium that hides it, from boundary matching ----------
def hidden_medium(core_fraction, e_core, e_shell):
    a = core_fraction ** (1 / 3)          # core radius, outer radius is 1

    def outside_dipole(e_out):
        m = np.array([[a, -a, -1/a**2, 0],
                      [e_core, -e_shell, 2*e_shell/a**3, 0],
                      [0, 1, 1, -1],
                      [0, e_shell, -2*e_shell, 2*e_out]], float)
        return np.linalg.solve(m, np.array([0, 0, -1, -e_out], float))[3]

    low, high = sorted((e_core, e_shell))
    return brentq(outside_dipole, low, high, xtol=1e-11)


cm = cm_average(F_HAFNIA, E_SILICA, E_HAFNIA)
series = 1 / ((1 - F_HAFNIA)/E_SILICA + F_HAFNIA/E_HAFNIA)
parallel = (1 - F_HAFNIA)*E_SILICA + F_HAFNIA*E_HAFNIA
hs_low = reference_formula(F_HAFNIA, E_SILICA, E_HAFNIA, E_SILICA)
hs_high = reference_formula(F_HAFNIA, E_SILICA, E_HAFNIA, E_HAFNIA)
assert abs(hidden_medium(F_HAFNIA, E_HAFNIA, E_SILICA) - hs_low) < 1e-7
assert abs(hidden_medium(1 - F_HAFNIA, E_SILICA, E_HAFNIA) - hs_high) < 1e-7
rng = np.random.default_rng(7)
for _ in range(60):                        # ordering away from the example
    ea = rng.uniform(1.2, 10)
    eb = ea + rng.uniform(1, 30)
    fb = rng.uniform(0.05, 0.95)
    layered = 1 / ((1 - fb)/ea + fb/eb)
    assert layered < cm_average(fb, ea, eb) < hidden_medium(fb, eb, ea)


# ---------- continuum field equation on a periodic voxel structure ----------
def solve_composite(eps, axis):
    """Mean displacement and displacement field for unit mean field along axis."""
    shape = eps.shape
    face = [2 / (1/eps + 1/np.roll(eps, -1, i)) for i in range(3)]
    k = [2*np.pi*np.fft.fftfreq(shape[0]), 2*np.pi*np.fft.fftfreq(shape[1]),
         2*np.pi*np.fft.rfftfreq(shape[2])]
    lap = ((2 - 2*np.cos(k[0]))[:, None, None]
           + (2 - 2*np.cos(k[1]))[None, :, None]
           + (2 - 2*np.cos(k[2]))[None, None, :])
    lap[0, 0, 0] = 1
    inverse = 1 / lap
    inverse[0, 0, 0] = 0

    def apply(u):
        out = np.zeros_like(u)
        for i in range(3):
            flux = face[i] * (np.roll(u, -1, i) - u)
            out -= flux - np.roll(flux, 1, i)
        return out

    def precondition(r):
        return irfftn(rfftn(r) * inverse, s=shape)

    rhs = face[axis] - np.roll(face[axis], 1, axis)
    if np.max(np.abs(rhs)) < 1e-12:
        u = np.zeros(shape)
    else:
        u = conjugate_gradient(apply, precondition, rhs)
    disp = [face[i] * ((i == axis) + np.roll(u, -1, i) - u) for i in range(3)]
    return disp[axis].mean(), disp


def to_eps(hafnia):
    return np.where(hafnia, E_HAFNIA, E_SILICA)


def direction_weights(hafnia):
    power = np.abs(fftn(hafnia.astype(float)))**2 / hafnia.size**2
    power[0, 0, 0] = 0
    k = np.meshgrid(*[np.fft.fftfreq(n)*n/n for n in hafnia.shape], indexing="ij")
    k2 = k[0]**2 + k[1]**2 + k[2]**2
    k2[0, 0, 0] = 1
    f = hafnia.mean()
    return [np.sum(power * q*q / k2) / (f * (1 - f)) for q in k]


def directional_minimum(f2, weight):
    return E_SILICA + f2 / (1/(E_HAFNIA - E_SILICA) + (1 - f2)*weight/E_SILICA)


layers = np.zeros((16, 4, 4), bool)
layers[:8] = True
assert abs(solve_composite(to_eps(layers), 0)[0] - series) < 1e-5
assert abs(solve_composite(to_eps(layers), 1)[0] - parallel) < 1e-5
assert abs(directional_minimum(0.5, direction_weights(layers)[0]) - series) < 1e-9

# Cubic lattice of hafnia spheres in silica: close to the HS minimum when dilute.
g = (np.arange(48) + 0.5) / 48 - 0.5
radius2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
spheres = radius2 < (3 * 0.2 / (4*np.pi)) ** (2/3)
f_sphere = spheres.mean()
sphere_eps = solve_composite(to_eps(spheres), 0)[0]
sphere_hs = hidden_medium(f_sphere, E_HAFNIA, E_SILICA)
sphere_cm = cm_average(f_sphere, E_SILICA, E_HAFNIA)
assert abs(sphere_eps / sphere_hs - 1) < 0.03   # staircase surface of voxels
assert sphere_eps > sphere_cm

# Random bicontinuous structure: one wavelength dominates, equal volumes.
N_GRID, BOX_NM, WAVES = 64, 12.0, 3
m = np.fft.fftfreq(N_GRID) * N_GRID
mz = np.fft.rfftfreq(N_GRID) * N_GRID
m_abs = np.sqrt(m[:, None, None]**2 + m[None, :, None]**2 + mz[None, None, :]**2)
noise = rfftn(rng.standard_normal((N_GRID,)*3))
field = irfftn(noise * (np.abs(m_abs - WAVES) <= 0.5), s=(N_GRID,)*3)
pattern = field > np.median(field)
eps_map = to_eps(pattern)
diagonal = []
for ax in range(3):
    value, displacement = solve_composite(eps_map, ax)
    diagonal.append(value)
    if ax == 0:
        e_local = [0.5*(displacement[i] + np.roll(displacement[i], 1, i)) / eps_map
                   for i in range(3)]
        e_size = np.sqrt(sum(q*q for q in e_local))
micro = np.mean(diagonal)
assert hs_low < micro < hs_high
weights = direction_weights(pattern)
for value, weight in zip(diagonal, weights):
    assert value > directional_minimum(pattern.mean(), weight)
coarse_field = field[::2, ::2, ::2]
coarse_map = to_eps(coarse_field > np.median(coarse_field))
coarse = np.mean([solve_composite(coarse_map, ax)[0] for ax in range(3)])
assert abs(coarse / micro - 1) < 0.05           # first-order voxel error

# Film between metal plates: mirror the slab, then the plates are symmetry planes.
films = []
for part in (pattern[:N_GRID//2], pattern[N_GRID//2:]):
    mirrored = np.concatenate([part, part[::-1]])
    value = solve_composite(to_eps(mirrored), 0)[0]
    f_part = part.mean()
    own_cm = cm_average(f_part, E_SILICA, E_HAFNIA)
    assert own_cm < value < (1 - f_part)*E_SILICA + f_part*E_HAFNIA
    films.append((f_part, value, own_cm))


# ---------- interacting point dipoles on a body-centred cubic lattice ----------
def dipole_kernel(n, eta=0.5):
    """Fourier kernel of the periodic dipole field; grid step 1, mean field fixed."""
    x = np.fft.fftfreq(n) * n
    r = np.broadcast_arrays(x[:, None, None], x[None, :, None], x[None, None, :])
    r2 = r[0]**2 + r[1]**2 + r[2]**2
    r2[0, 0, 0] = 1
    dist = np.sqrt(r2)
    gauss = 2*eta/np.sqrt(np.pi) * np.exp(-eta**2 * r2)
    b = erfc(eta*dist)/dist**3 + gauss/r2
    c = 3*erfc(eta*dist)/dist**5 + gauss*(2*eta**2 + 3/r2)/r2
    kernel = np.zeros((3, 3, n, n, n//2 + 1))
    for i in range(3):
        for j in range(i, 3):
            t = r[i]*r[j]*c - (i == j)*b
            t[0, 0, 0] = (i == j) * 4*eta**3 / (3*np.sqrt(np.pi))
            kernel[i, j] = rfftn(t).real
    q = 2*np.pi*np.fft.fftfreq(n)
    qz = 2*np.pi*np.fft.rfftfreq(n)
    shifts = 2*np.pi*np.array([-1, 0, 1])
    for sx in shifts:
        for sy in shifts:
            for sz in shifts:
                k = ((q + sx)[:, None, None], (q + sy)[None, :, None],
                     (qz + sz)[None, None, :])
                k2 = k[0]**2 + k[1]**2 + k[2]**2
                damp = 4*np.pi*np.exp(-k2/(4*eta**2)) / np.where(k2 == 0, 1, k2)
                for i in range(3):
                    for j in range(i, 3):
                        kernel[i, j] -= damp * k[i] * k[j]
    for i in range(3):
        for j in range(i):
            kernel[i, j] = kernel[j, i]
    return kernel


def dipole_permittivity(kernel, is_hafnia):
    n = is_hafnia.shape[0]
    odd = np.arange(n) % 2
    total = odd[:, None, None] + odd[None, :, None] + odd[None, None, :]
    site = ((total == 0) | (total == 3)).astype(float)
    density = 0.25                                  # two sites per 2x2x2 cell
    alpha = cm_factor(to_eps(is_hafnia)) * 3 / (4*np.pi*density)

    def apply(p):
        ph = rfftn(p, axes=(1, 2, 3))
        eh = np.stack([kernel[i, 0]*ph[0] + kernel[i, 1]*ph[1] + kernel[i, 2]*ph[2]
                       for i in range(3)])
        return site * (p/alpha - irfftn(eh, s=(n, n, n), axes=(1, 2, 3)))

    applied = np.zeros((3, n, n, n))
    applied[0] = site
    p = conjugate_gradient(apply, lambda v: v, applied, tol=1e-7)
    return 1 + 4*np.pi*p[0].sum()/n**3


def cubic_blocks(n, cells):
    index = np.arange(n) // (2*cells)
    return (index[:, None, None] + index[None, :, None] + index[None, None, :]) % 2 == 1


kernel32 = dipole_kernel(32)
all_silica = dipole_permittivity(kernel32, np.zeros((32,)*3, bool))
all_hafnia = dipole_permittivity(kernel32, np.ones((32,)*3, bool))
alternating = np.broadcast_to((np.arange(32) % 2 == 1)[:, None, None], (32,)*3)
mixed = dipole_permittivity(kernel32, alternating)
assert abs(all_silica - E_SILICA) < 1e-4
assert abs(all_hafnia - E_HAFNIA) < 1e-4
assert abs(mixed - cm) < 1e-4
CELL_NM = 0.4
block_results = [(b, dipole_permittivity(kernel32, cubic_blocks(32, b)))
                 for b in (2, 4, 8)]
block_results.append((16, dipole_permittivity(dipole_kernel(64), cubic_blocks(64, 16))))
sequence = [mixed] + [value for _, value in block_results]
assert all(later > earlier for earlier, later in zip(sequence, sequence[1:]))
assert sequence[-1] > hs_low

# ---------- engineering example and neglected effects ----------
FILM_NM, VOLT, FREQ = 6.0, 1.0, 1e6
BARRIER_EV, MASS_RATIO = 1.5, 0.15
BREAK_SILICA, BREAK_HAFNIA = 10.0, 4.0              # rough, MV/cm
mean_field = VOLT / FILM_NM * 10                    # V/nm to MV/cm


def eot(e):
    return E_SILICA * FILM_NM / e


def capacitance(e):                                 # uF/cm2
    return const.epsilon_0 * e / (FILM_NM*1e-9) * 100


def leakage(voltage, temperature):
    """A/cm2 through an all-hafnia path: WKB tunnelling plus thermal emission."""
    kt = const.k * temperature / const.e
    energy = np.linspace(-2, 4, 24001)              # eV from emitter Fermi level
    top = np.maximum(BARRIER_EV - energy, 0)
    end = np.maximum(BARRIER_EV - energy - voltage, 0)
    root = np.sqrt(2*MASS_RATIO*const.m_e*const.e) / const.hbar * 1e-9
    action = 2*root * (2/3)*(FILM_NM/voltage) * (top**1.5 - end**1.5)
    supply = np.logaddexp(0, -energy/kt) - np.logaddexp(0, -(energy + voltage)/kt)
    y = np.exp(-action) * supply
    integral = np.sum((y[1:] + y[:-1])/2 * np.diff(energy))
    pref = const.e*const.m_e*(kt*const.e)*const.e / (2*np.pi**2*const.hbar**3)
    return pref * integral * 1e-4


def loss_ratio(temperature):
    conductance = (leakage(VOLT + 0.01, temperature)
                   - leakage(VOLT - 0.01, temperature)) / 0.02
    return conductance / (2*np.pi*FREQ*capacitance(micro)*1e-6)


loss300, loss400 = loss_ratio(300), loss_ratio(400)
assert 0 < loss300 < 0.05
inferred = ((cm_factor(micro) - cm_factor(E_SILICA))
            / (cm_factor(E_HAFNIA) - cm_factor(E_SILICA)))


def stack_eps(oxide_nm):
    return FILM_NM / ((FILM_NM - oxide_nm)/micro + oxide_nm/E_SILICA)


oxide_fake = brentq(lambda t: stack_eps(t) - cm, 0, FILM_NM)
silica_mean = e_local[0][~pattern].mean() * mean_field
hafnia_mean = e_local[0][pattern].mean() * mean_field
silica_peak = np.quantile(e_size[~pattern], 0.999) * mean_field
hafnia_peak = np.quantile(e_size[pattern], 0.999) * mean_field
assert silica_peak < BREAK_SILICA

print(f"input permittivities silica, hafnia: {E_SILICA}, {E_HAFNIA} (relative)")
print(f"hafnia volume fraction: {F_HAFNIA}")
print(f"CM factors silica, hafnia: {cm_factor(E_SILICA):.4f}, {cm_factor(E_HAFNIA):.4f}")
print(f"mean CM factor: {cm_factor(cm):.4f}")
print(f"series value: {series:.3f}")
print(f"CM volume average: {cm:.3f}")
print(f"HS minimum, maximum: {hs_low:.3f}, {hs_high:.3f}")
print(f"parallel value: {parallel:.3f}")
print(f"sphere lattice, hafnia fraction: {f_sphere:.4f}")
print(f"  solved, HS minimum, CM: {sphere_eps:.3f}, {sphere_hs:.3f}, {sphere_cm:.3f}")
print(f"random structure: box {BOX_NM} nm, domain width {BOX_NM/WAVES/2:.1f} nm")
print("  e along x, y, z: " + ", ".join(f"{v:.3f}" for v in diagonal))
print("  weights a_x, a_y, a_z: " + ", ".join(f"{v:.3f}" for v in weights))
print(f"  mean e on 64^3, 32^3 voxels: {micro:.3f}, {coarse:.3f}")
print(f"dipoles, pure silica, pure hafnia: {all_silica:.4f}, {all_hafnia:.4f}")
print(f"dipoles, CsCl-type mixing: {mixed:.4f}")
for b, value in block_results:
    print(f"dipoles, block edge {b} cells = {b*CELL_NM:.1f} nm: e = {value:.3f}")
print(f"film: {FILM_NM} nm, {VOLT} V, {FREQ/1e6:.0f} MHz, mean field {mean_field:.2f} MV/cm")
for name, e in (("CM", cm), ("HS minimum", hs_low), ("random structure", micro),
                ("HS maximum", hs_high)):
    print(f"{name}: EOT {eot(e):.3f} nm, C {capacitance(e):.3f} uF/cm2")
print(f"hafnia fraction CM infers from random structure: {inferred:.3f}")
for i, (fraction, value, own_cm) in enumerate(films, 1):
    print(f"film sample {i}: fraction {fraction:.3f}, e {value:.3f}, CM {own_cm:.3f}")
print(f"interfacial oxide making 6 nm stack look like CM: {oxide_fake:.2f} nm")
for e2 in (16.0, 25.0):
    print(f"hafnia e = {e2:.0f}: CM {cm_average(0.5, E_SILICA, e2):.3f}, "
          f"HS minimum {hidden_medium(0.5, e2, E_SILICA):.3f}")
print(f"mean field in silica, hafnia: {silica_mean:.2f}, {hafnia_mean:.2f} MV/cm")
print(f"99.9% field in silica, hafnia: {silica_peak:.2f}, {hafnia_peak:.2f} MV/cm")
print(f"rough breakdown silica, hafnia: {BREAK_SILICA:.0f}, {BREAK_HAFNIA:.0f} MV/cm")
print(f"leakage model: barrier {BARRIER_EV} eV, mass {MASS_RATIO} electron masses")
print(f"leakage at 300 K, 400 K: {leakage(VOLT, 300):.2e}, {leakage(VOLT, 400):.2e} A/cm2")
print(f"conductance/(omega C) at 300 K, 400 K: {loss300:.2e}, {loss400:.2e}")
print("finished without a failed check")
```

Running it gives:

```
input permittivities silica, hafnia: 3.9, 20.0 (relative)
hafnia volume fraction: 0.5
CM factors silica, hafnia: 0.4915, 0.8636
mean CM factor: 0.6776
series value: 6.527
CM volume average: 7.305
HS minimum, maximum: 8.669, 10.703
parallel value: 11.950
sphere lattice, hafnia fraction: 0.2012
  solved, HS minimum, CM: 5.441, 5.444, 4.919
random structure: box 12.0 nm, domain width 2.0 nm
  e along x, y, z: 9.711, 10.188, 9.645
  weights a_x, a_y, a_z: 0.348, 0.283, 0.369
  mean e on 64^3, 32^3 voxels: 9.848, 9.684
dipoles, pure silica, pure hafnia: 3.9000, 20.0000
dipoles, CsCl-type mixing: 7.3047
dipoles, block edge 2 cells = 0.8 nm: e = 8.167
dipoles, block edge 4 cells = 1.6 nm: e = 8.705
dipoles, block edge 8 cells = 3.2 nm: e = 9.067
dipoles, block edge 16 cells = 6.4 nm: e = 9.327
film: 6.0 nm, 1.0 V, 1 MHz, mean field 1.67 MV/cm
CM: EOT 3.203 nm, C 1.078 uF/cm2
HS minimum: EOT 2.699 nm, C 1.279 uF/cm2
random structure: EOT 2.376 nm, C 1.453 uF/cm2
HS maximum: EOT 2.186 nm, C 1.579 uF/cm2
hafnia fraction CM infers from random structure: 0.686
film sample 1: fraction 0.479, e 9.546, CM 7.088
film sample 2: fraction 0.521, e 10.220, CM 7.532
interfacial oxide making 6 nm stack look like CM: 1.37 nm
hafnia e = 16: CM 6.887, HS minimum 7.888
hafnia e = 25: CM 7.684, HS minimum 9.448
mean field in silica, hafnia: 2.13, 1.20 MV/cm
99.9% field in silica, hafnia: 4.71, 2.70 MV/cm
rough breakdown silica, hafnia: 10, 4 MV/cm
leakage model: barrier 1.5 eV, mass 0.15 electron masses
leakage at 300 K, 400 K: 8.43e-03, 9.65e-03 A/cm2
conductance/(omega C) at 300 K, 400 K: 5.70e-03, 6.65e-03
finished without a failed check
```
